Oxygen chemical-potential window for reducing germania on silicon-germanium

**Question**

A silicon-germanium channel carries a thin interfacial oxide containing germania, GeO2, and silica, SiO2. The germania is to be reduced to germanium while the silica stays. The formation enthalpies are

H_Ge = H(GeO2) = -580 kJ/mol
H_Si = H(SiO2) = -911 kJ/mol

per mole of dioxide, from the solid elements and O2 gas. One eV per particle is 96.485 kJ/mol. Let μ be the chemical potential of one oxygen atom, measured from half the enthalpy of an O2 molecule at 298.15 K. In parts (a) to (c), neglect entropy and mixing, and treat every solid as a pure phase.

(a) Find the range of μ in which germania is reduced and silica survives.

(b) What happens to elemental silicon in this range? Find μ when one mole of Si and one mole of Ge share a fixed amount of oxygen.

(c) Three model scavenging metals M form oxides MO with enthalpies h of -250, -400 and -550 kJ per mole of O. Which of them, present in excess, reduces germania but not silica? Can it keep the oxygen if free silicon is within reach?

(d) At 673 K, kT = 0.0580 eV. The alloy has Ge fraction x = 0.30, and the oxide has been reduced until its GeO2 fraction is y = 0.01. How does ideal mixing change the window?

(e) Estimate the effect of the entropy of the solids at 673 K, using these rough values of entropy S at 298.15 K and heat capacity C, both in J/(mol K): Si 20 and 25; SiO2 40 and 60; Ge 30 and 25; GeO2 40 and 60. Then find the O2 pressures at the two edges, given that μ = -0.742 eV for oxygen in O2 gas at 1 bar and 673 K.

(f) Germania can also leave by GeO2 + Ge → 2 GeO(gas). Rough thermal data give a GeO equilibrium pressure of 9×10⁻⁷ Torr over pure Ge and GeO2 at 673 K. Estimate the shortest time in which an open surface could lose 1 nm of germania, taking a film density of roughly 3.7 g/cm³. Discuss what the window means for a real gate stack.

**Model answer to (a)**

The oxide can exchange oxygen with a reservoir at fixed μ. The quantity to be minimised is then the Gibbs energy of the solids minus μ times the number of oxygen atoms they hold. Without entropy, the Gibbs energy is the enthalpy.

For M + 2 O → MO2, where M is Si or Ge, the element has enthalpy zero and holds no oxygen. The dioxide has enthalpy H and holds two oxygen atoms. The change on oxidation is

ΔΩ = H - 2μ.

The dioxide is stable if ΔΩ < 0. Dividing by two gives

μ > H/2 (dioxide stable)
μ < H/2 (dioxide reduced).

The factor 1/2 arises because H belongs to a formula unit with two oxygen atoms, whereas μ belongs to one atom. The edges are

germania: -580/2 = -290.0 kJ/mol = -3.006 eV
silica: -911/2 = -455.5 kJ/mol = -4.721 eV.

Germania must lie below its edge and silica above its own:

-4.721 eV < μ < -3.006 eV.

The width is

W = (H_Ge - H_Si)/2 = (-580 + 911)/2 = 165.5 kJ/mol = 1.715 eV,

or 1.7 eV per oxygen atom. Counted per O2 molecule, the same window is 3.431 eV wide. Above it both dioxides survive; below it both are reduced.

**Model answer to (b)**

The condition that makes silica stable also makes silicon oxidise. At the middle of the window, 2μ = (H_Ge + H_Si)/2, so for Si + 2 O → SiO2

ΔΩ = H_Si - (H_Ge + H_Si)/2 = (H_Si - H_Ge)/2 = -W = -1.715 eV

per silicon atom. The window therefore protects silica, not the elemental silicon of the alloy. Silicon that can reach the oxygen tends to become new silica.

Now let the system be closed, with n moles of oxygen. Each mole of O lowers the enthalpy by 455.5 kJ in silica and by 290.0 kJ in germania, so silica fills first. The lowest enthalpy is

E(n) = (n/2) H_Si, for 0 ≤ n ≤ 2
E(n) = H_Si + [(n - 2)/2] H_Ge, for 2 ≤ n ≤ 4.

The oxygen chemical potential is the slope dE/dn:

μ = H_Si/2 = -4.721 eV, for 0 < n < 2
μ = H_Ge/2 = -3.006 eV, for 2 < n < 4.

As long as unoxidised silicon is in equilibrium with silica, μ is pinned at the lower edge. At n = 2 all silicon is oxidised and all germanium is metallic; the slope jumps, and any μ in the window is compatible with these phases. A value inside the window can thus persist beside free silicon only away from equilibrium, for example while oxygen diffuses slowly from germania towards the silicon.

The alloy's own silicon can also reduce germania. Subtracting the formation reaction of GeO2 from that of SiO2 gives

GeO2 + Si → Ge + SiO2
ΔH = H_Si - H_Ge = -911 + 580 = -331 kJ/mol = -2W.

This removes germania but leaves the oxygen in the stack as silica. For the total amount of oxygen in the interfacial layer to fall, oxygen must leave the layer, for example into an external scavenger or in a gas such as the GeO of part (f).

**Model answer to (c)**

When M and MO coexist, M + O → MO is in equilibrium, so μ = h. The metal reduces a dioxide if h lies below that dioxide's edge. The reaction enthalpies show the same rule:

GeO2 + 2 M → Ge + 2 MO, ΔH = 2h - H_Ge
SiO2 + 2 M → Si + 2 MO, ΔH = 2h - H_Si.

For h = -250 kJ/mol (-2.591 eV), these are -500 + 580 = +80 and -500 + 911 = +411 kJ/mol. Neither oxide is reduced.

For h = -400 kJ/mol (-4.146 eV), they are -800 + 580 = -220 and -800 + 911 = +111 kJ/mol. Germania is reduced and silica survives.

For h = -550 kJ/mol (-5.700 eV), they are -1100 + 580 = -520 and -1100 + 911 = -189 kJ/mol. Both are reduced.

A direct numerical minimisation of the enthalpy, starting from one mole of each dioxide and ten moles of metal, gives the same three outcomes. The second metal is the selective one.

It cannot keep its oxygen at equilibrium if enough free silicon is within reach, at least one Si for each GeO2 reduced. Reversing the second reaction at h = -400 kJ/mol gives

2 MO + Si → 2 M + SiO2, ΔH = -111 kJ/mol.

The oxygen taken from germania would return to form silica. Selective scavenging with this metal therefore relies on kinetics: oxygen must move from germania to the metal faster than it reaches the channel's silicon, and its later return from the metal oxide to the silicon must be slow. A metal below the silica edge has no such tendency to give oxygen back to silicon, but it can attack the silica as well.

**Model answer to (d)**

Consider N_A and N_B units mixed at random on N = N_A + N_B equivalent sites. For large numbers, Stirling's formula gives the mixing free energy

F = kT [N_A ln(N_A/N) + N_B ln(N_B/N)].

Differentiate with respect to N_A at fixed N_B, remembering that N also changes:

∂F/∂N_A = kT [ln(N_A/N) + 1 - N_A/N - N_B/N] = kT ln(N_A/N).

Each component's chemical potential thus gains kT times the logarithm of its fraction. For germanium in the alloy and GeO2 in the oxide, equilibrium requires

kT ln x + 2μ = H_Ge + kT ln y
μ_Ge = H_Ge/2 + (kT/2) ln(y/x).

For silicon, the fractions are 1 - x and 1 - y:

μ_Si = H_Si/2 + (kT/2) ln[(1 - y)/(1 - x)].

Here H is converted to eV per formula unit. With the given numbers,

germania shift: 0.0290 × ln(0.01/0.30) = -0.099 eV
silica shift: 0.0290 × ln(0.99/0.70) = +0.010 eV.

The window narrows by 0.109 eV. The germania edge is no longer a single value, because it falls as y falls. At fixed x, each further factor of ten in y costs (kT/2) ln 10, about 0.067 eV. Dilution in the alloy acts the other way: a smaller x raises the germania edge and makes reduction easier.

A second limit is full equilibrium between alloy and oxide, where both pairs must share one μ. Setting μ_Ge = μ_Si and collecting the logarithms gives

ln{y(1 - x)/[x(1 - y)]} = -2W/kT = -3.431/0.0580 ≈ -59.

The ratio in braces is of order 10⁻²⁶. With enough accessible silicon, this ideal model leaves practically no germania. Germania that persists beside silicon-germanium is then, within the model, a sign of incomplete equilibration.

**Model answer to (e)**

For a solid of constant heat capacity, with T₀ = 298.15 K,

H(T) = H(T₀) + C(T - T₀)
S(T) = S + C ln(T/T₀).

Hence the thermal term g = H(T) - T S(T) - H(T₀) is

g = -TS - C[T ln(T/T₀) - (T - T₀)].

The bracket is about 173 K at 673 K. Each edge moves by half the difference between dioxide and element. The heat-capacity difference is 35 J/(mol K) in both cases; the entropy differences are 10 for germanium and 20 for silicon:

germania: -(673×10 + 35×173)/2 J/mol = -6.4 kJ/mol = -0.066 eV
silica: -(673×20 + 35×173)/2 J/mol = -9.8 kJ/mol = -0.101 eV.

The width grows by 0.035 eV. With the mixing of part (d), it becomes

1.715 - 0.109 + 0.035 = 1.641 eV.

For these rough data the two corrections partly cancel.

The entropy of O2 does not enter the width. It determines which pressure corresponds to a given μ. For an ideal gas, each molecule supplies two atoms, so

2μ = 2(-0.742 eV) + kT ln(p/1 bar)
ln(p/1 bar) = 2(μ + 0.742 eV)/kT.

For pure solids with their thermal terms, the edges are -3.006 - 0.066 = -3.072 eV and -4.721 - 0.101 = -4.822 eV. At the germania edge,

ln(p/1 bar) = 2(-3.072 + 0.742)/0.0580 ≈ -80,

which is about 10⁻³² Torr. The silica edge gives about 10⁻⁵⁸ Torr. The upper pressure corresponds to roughly 10⁻¹⁰ molecules per cubic metre, far too few for a vacuum pump to set μ through the O2 pressure. A condensed scavenger can set μ instead, and these pressures serve as a measure of μ.

**Model answer to (f)**

The greatest evaporation rate equals the rate at which equilibrium vapour would strike the surface, if every arriving molecule stuck:

J = p/√(2πmkT).

With a GeO mass of 88.6 u and p = 9×10⁻⁷ Torr, or 1.2×10⁻⁴ Pa, J is about 1.3×10¹⁸ molecules per m² per second. A 1 nm film of density 3.7 g/cm³ and molar mass 104.6 g/mol holds about 2.1×10¹⁹ GeO2 units per m². Two GeO molecules leave for each GeO2 unit, so

t ≈ 2 × 2.1×10¹⁹/(1.3×10¹⁸) ≈ 30 s.

This is a lower limit on the time for loss as single GeO molecules at the stated pressure, not a predicted duration. Larger molecules such as Ge2O2, not counted here, would add to the loss. That pressure belongs to germania in equilibrium with germanium. If a scavenger lowers μ while germania remains, the reaction GeO2 → GeO + O can give a higher GeO pressure and a faster loss. An error of 10 kJ/mol in the GeO formation enthalpy changes the pressure by a factor of 6, and a glassy film, less stable than the crystal assumed here, would have a higher pressure. The result is therefore only a rough estimate. Mixing also matters: the reaction consumes one Ge and one GeO2, hence p² is proportional to xy. For x = 0.30 and y = 0.01, with the germania in equilibrium with the alloy's germanium, p is multiplied by √0.003 ≈ 0.055, and the greatest loss rate is about 18 times smaller. A scavenger that lowers μ further can offset this reduction, but only while unreduced germania remains. A dense capping layer hinders the escape further.

In a gate stack the germania lies in an interfacial layer of roughly a nanometre, beneath a high-permittivity oxide and a metal gate. The temperature of 673 K (400 °C) and the alloy composition are example values; the formulas above can be used for other choices while the phases stay solid and their mixing is close to ideal, but the value -0.742 eV and the GeO pressure must be recalculated for another temperature. The scavengers of part (c) are model metals: a real one may dissolve oxygen or form several oxides, so that its μ changes as it fills. It may also form a silicide or a germanide, which makes the corresponding dioxide easier to reduce. For the metal at h = -400 kJ/mol, reducing silica costs 111 kJ per mole of Si, so a silicide that releases more than this on forming from the elements would end the selectivity. The interfacial layer also need not consist of crystalline dioxides, as the enthalpies used here assume. A rough allowance of 30 kJ/mol for a different crystal form or a glassy state of germania moves its edge by 30/2 kJ/mol, or 0.155 eV, more than the mixing shift found above. If the germania is less stable by this amount, the GeO pressure over germania and germanium also rises, by a factor exp[30/(2RT)] ≈ 15 with RT = 5.6 kJ/mol, and the time of about 30 s falls to about 2 s. Suboxides and interface bonds may move it further, by amounts not estimated here.

The window of about 1.7 eV is wide compared with the corrections estimated here, so a scavenger that holds μ near the middle remains selective between the two dioxides under these conditions, provided it forms no compounds with silicon, germanium or their oxides. Whether the channel's silicon stays unoxidised, and whether germania leaves as GeO before it is reduced, depends on transport and reaction rates that formation enthalpies do not provide. The calculated values are collected in the numerical output below.

Numbers as computed

```
H(GeO2), input: -580 kJ/mol
H(SiO2), input: -911 kJ/mol
1 eV per particle: 96.485 kJ/mol
germania edge: -290.0 kJ/mol O = -3.006 eV
silica edge: -455.5 kJ/mol O = -4.721 eV
width per O: 165.5 kJ/mol = 1.715 eV
width per O2 molecule: 3.431 eV
edge from phase search, GeO2: -3.006 eV
edge from phase search, SiO2: -4.721 eV
GeO2+Si -> Ge+SiO2: -331.0 kJ/mol
mu with free Si present: -4.721 eV
mu after all Si is oxidised: -3.006 eV
mid-window mu: -3.863 eV
Si oxidation there: -1.715 eV per Si
scavenger -250 kJ/mol O = -2.591 eV:
  fraction left: GeO2 1, SiO2 1
scavenger -400 kJ/mol O = -4.146 eV:
  fraction left: GeO2 0, SiO2 1
scavenger -550 kJ/mol O = -5.700 eV:
  fraction left: GeO2 0, SiO2 0
temperature: 673 K; kT = 0.0580 eV
Ge fraction in alloy: 0.30; GeO2 in oxide: 0.01
mixing shift, germania edge: -0.099 eV
mixing shift, silica edge: +0.010 eV
mixing change of width: -0.109 eV
rough S, Cp of Si: 20, 25 J/(mol K)
rough S, Cp of SiO2: 40, 60 J/(mol K)
rough S, Cp of Ge: 30, 25 J/(mol K)
rough S, Cp of GeO2: 40, 60 J/(mol K)
solid thermal shift, germania edge: -0.066 eV
solid thermal shift, silica edge: -0.101 eV
solid thermal change of width: +0.035 eV
width with mixing and solid terms: 1.641 eV
GeO2 enthalpy change tried: 30 kJ/mol
  resulting edge change: 0.155 eV
mu of O in O2 at 1 bar and T: -0.742 eV
log10(O2 pressure/Torr), germania edge: -32.0
log10(O2 pressure/Torr), silica edge: -58.2
O2 density, germania edge: 1e-10 per m3
rough H(GeO gas), input: -50 kJ/mol
GeO pressure over Ge+GeO2: 9e-07 Torr
factor for 10 kJ/mol error in H(GeO): 6
rough GeO2 film density: 3.7 g/cm3
shortest time to lose 1 nm GeO2: 3e+01 s
```
